# Computing the electron-phonon cumulant from a table of Im Σ: test program

```python
"""
Result under test: the first-order retarded cumulant
    C(t) = int dw beta(w) [exp(-i w t) + i w t - 1] / w^2,
    beta(w) = -Im Sigma(eps + w) / pi,
can be built from a table of Im Sigma by splitting off a + b w at w = 0
with a Gaussian reference, whose cumulant is known in closed form, and by
one FFT of the smooth rest q(w). The spectral function is
    A(w) = (1/pi) Re int_0^inf dt exp(i w t + C(t)).
Symbols: w energy from the bare level eps (meV); t time over hbar (1/meV);
h table spacing; period = 2 pi / h; gamma = -Im Sigma(eps).
Model: local phonon of energy phonon, coupling g, Gaussian density of states.
"""
import numpy as np
from scipy import constants
from scipy.special import erf, expit
from scipy.signal import fftconvolve

HBAR = constants.hbar / constants.e * 1e15        # meV ps
temperature = 100.0
kT = constants.k * temperature / constants.e * 1e3
phonon, g, band, eps = 60.0, 90.0, 200.0, -20.0
bose = 1.0 / np.expm1(phonon / kT)
WIDTH, h, w_ref = 4000.0, 2.0, 60.0
period = 2 * np.pi / h


def dos(e):
    return np.exp(-e**2 / (2 * band**2)) / (band * np.sqrt(2 * np.pi))


def beta(w):
    lower, upper = eps + w - phonon, eps + w + phonon
    return g**2 * (dos(lower) * (bose + expit(lower / kT))
                   + dos(upper) * (bose + expit(-upper / kT)))


def make_table(spacing):
    n = int(round(WIDTH / spacing))
    w = (np.arange(n) - n // 2) * spacing
    return w, -np.pi * beta(w)


def split_table(im_sigma, spacing):
    """Value, slope at w = 0 and smooth remainder q, all from the table."""
    n = len(im_sigma)
    j = np.arange(n) - n // 2
    w, b = j * spacing, -im_sigma / np.pi
    zero = n // 2
    a = b[zero]
    other = j != 0
    jj = j[other].astype(float)
    signed = np.where(j[other] % 2 == 0, 1.0, -1.0) * b[other]
    slope = -np.sum(signed / jj) / spacing
    curvature = (-np.pi**2 / 3 * a - 2 * np.sum(signed / jj**2)) / spacing**2
    q = np.empty(n)
    gauss = np.exp(-w**2 / (2 * w_ref**2))
    q[other] = (b - (a + slope * w) * gauss)[other] / w[other]**2
    q[zero] = 0.5 * (curvature + a / w_ref**2)
    return a, slope, q, w


def reference_part(a, slope, t):
    e = erf(w_ref * t / np.sqrt(2))
    root = np.sqrt(2 * np.pi)
    real = -a * (np.pi * t * e
                 - root / w_ref * (1 - np.exp(-(w_ref * t)**2 / 2)))
    return real + 1j * slope * (root * w_ref * t - np.pi * e)


def cumulant_from_table(im_sigma, spacing, count):
    a, slope, q, w = split_table(im_sigma, spacing)
    n = len(q)
    t = np.arange(count) * 2 * np.pi / (n * spacing)
    transform = spacing * np.fft.fft(np.fft.ifftshift(q))
    d = np.zeros(count, complex)
    half = min(n // 2, count)
    d[:half] = transform[:half]
    moment = spacing * np.sum(q * w)
    return (t, reference_part(a, slope, t) + 1j * moment * t
            + d - transform[0])


def kernel(w, t):
    return (-2 * np.sin(w * t / 2)**2 + 1j * (w * t - np.sin(w * t))) / w**2


# Independent Gauss-Legendre quadrature with the model function itself
x_leg, w_leg = np.polynomial.legendre.leggauss(20)
edges = np.arange(-WIDTH / 2, WIDTH / 2, 2.0)
node = (edges[:, None] + 1.0 + x_leg).ravel()
weight = np.tile(w_leg, len(edges))
beta_node = beta(node)


def cumulant_quadrature(t):
    return np.sum(weight * beta_node * kernel(node, t))


# Kernel against the second-order contour integral, shifted above the axis
table_w, table_im = make_table(h)
table_beta = -table_im / np.pi
shift = 20.0
line = np.arange(-20000.0, 20001.0, 4.0) + 1j * shift
sigma_line = np.array([h * np.sum(table_beta / (z - table_w)) for z in line])
for t_test in (0.05, 0.1):
    contour = 1j * 4.0 / (2 * np.pi) * np.sum(
        np.exp(-1j * line * t_test) * sigma_line / line**2)
    assert abs(contour - cumulant_quadrature(t_test)) < 1e-6

# Self-energy and its slope at the bare level by subtracted quadrature
pos = node > 0
wp, wt = node[pos], weight[pos]
b_plus, b_minus, b0 = beta(wp), beta(-wp), float(beta(0.0))
s = 0.1
b1 = float((8 * (beta(s) - beta(-s)) - beta(2*s) + beta(-2*s)) / (12 * s))
sigma = -np.sum(wt * (b_plus - b_minus) / wp) - 1j * np.pi * b0
dsigma = (-(np.sum(wt * (b_plus + b_minus - 2 * b0) / wp**2)
            - 2 * b0 / (WIDTH / 2)) - 1j * np.pi * b1)
gamma = -sigma.imag

# Table spacing study
check = np.array([50, 300, 900, 3200])
dt = 2 * np.pi / WIDTH
exact_c = np.array([cumulant_quadrature(n * dt) for n in check])
spacing_error = {}
for trial in (16.0, 8.0, 4.0, 2.0):
    c_trial = cumulant_from_table(make_table(trial)[1], trial, 3201)[1]
    spacing_error[trial] = np.max(np.abs(c_trial[check] - exact_c))
assert spacing_error[8.0] < spacing_error[16.0] / 10
assert spacing_error[4.0] < spacing_error[8.0] / 100
assert spacing_error[2.0] < 1e-8

# Full cumulant and its late-time line
count = 40000
t, c = cumulant_from_table(table_im, h, count)
for n in (2000, 20000, 39999):
    assert abs(c[n] - (-1j * sigma * t[n] + dsigma)) < 1e-7

# Direct kernel sum on the table: good at half a period, wrong near one
# period and after it


def direct_sum(time, keep_zero=True):
    nz = table_w != 0
    total = h * np.sum(table_beta[nz] * kernel(table_w[nz], time))
    return total - (0.5 * h * b0 * time**2 if keep_zero else 0.0)


assert abs(direct_sum(period / 2) - cumulant_quadrature(period / 2)) < 1e-8
late = 1.5 * period
image_error = direct_sum(late) - cumulant_quadrature(late)
image_law = -2 * np.pi * b0 * (late - period) - 2j * np.pi * b1
assert abs(image_error - image_law) < 1e-7
revival = abs(np.exp(direct_sum(period, keep_zero=False)))
true_amplitude = abs(np.exp(cumulant_quadrature(period)))


def spectrum(signal, step, half_weight=True):
    y = np.array(signal, complex)
    if half_weight:
        y[0] *= 0.5
    return np.fft.fftshift(step / np.pi * len(y) * np.fft.ifft(y).real)


signal = np.exp(c)
A = spectrum(signal, dt)
dw = WIDTH / count
energy = (np.arange(count) - count // 2) * dw
norm, mean = dw * np.sum(A), dw * np.sum(energy * A)
variance = dw * np.sum(energy**2 * A)
assert abs(norm - 1) < 1e-9 and abs(mean) < 1e-5
assert abs(variance / (g**2 * (2 * bose + 1)) - 1) < 1e-6
assert A.min() > -1e-9
norm_full_weight = dw * np.sum(spectrum(signal, dt, half_weight=False))
assert abs(norm_full_weight - 2) < 1e-8

# Frequency-domain equation of the spectrum, odd points avoid w' = 0
peak = int(np.argmax(A))
odd = np.arange(-count // 2 + 1, count // 2, 2)
ratio = beta(odd * dw) / (odd * dw)
for k in (peak, count // 2 - 400, count // 2 + 1000):
    right = 2 * dw * np.sum(ratio * (A[(k - odd) % count] - A[k]))
    assert abs(energy[k] * A[k] - right) < 1e-6


def full_width(a):
    top = int(np.argmax(a))
    level = a[top] / 2
    lo, hi = top, top
    while a[lo] > level:
        lo -= 1
    while a[hi] > level:
        hi += 1
    left = lo + (level - a[lo]) / (a[lo + 1] - a[lo])
    right_ = hi - (level - a[hi]) / (a[hi - 1] - a[hi])
    return (right_ - left) * dw


fwhm = full_width(A)
assert abs(fwhm / (2 * gamma) - 1) < 0.05

# Hard cut in time, and its repair by the analytic tail
n_cut = 1000
t_cut = n_cut * dt
cut_signal = np.zeros(count, complex)
cut_signal[:n_cut + 1] = signal[:n_cut + 1]
cut_signal[n_cut] *= 0.5
A_cut = spectrum(cut_signal, dt)
detuning = energy - sigma
tail = (1j * np.exp(dsigma + 1j * detuning * t_cut) / detuning).real / np.pi
near = np.abs(energy) <= 200
cut_error = np.max(np.abs(A_cut - A)[near])
tail_error = np.max(np.abs(A_cut + tail - A)[near])
assert tail_error < 1e-5 < cut_error
cut_ratio = A_cut[peak] / A[peak]
cut_law = 1 - np.exp(-gamma * t_cut)
assert abs(cut_ratio - cut_law) < 0.03

# Exponential damping equals Lorentzian broadening
eta = 2.0
A_damped = spectrum(signal * np.exp(-eta * t), dt)
lorentz = eta / np.pi / ((energy - energy[peak])**2 + eta**2)
assert abs(A_damped[peak] - dw * np.sum(A * lorentz)) < 1e-6
fwhm_damped = full_width(A_damped)
assert abs(fwhm_damped / (2 * (gamma + eta)) - 1) < 0.06

# Convolution series on the fine energy grid
a_tab, slope_tab, q_tab, _ = split_table(table_im, h)
moment = h * np.sum(q_tab * table_w)
weight_q = h * np.sum(q_tab)
A_ref = spectrum(np.exp(reference_part(a_tab, slope_tab, t)
                        + 1j * moment * t - weight_q), dt)
q_fine = np.empty(count)
nz = np.arange(count) != count // 2
en = energy[nz]
q_fine[nz] = (beta(en) - (a_tab + slope_tab * en)
              * np.exp(-en**2 / (2 * w_ref**2))) / en**2
q_fine[count // 2] = q_tab[len(q_tab) // 2]
q_norm = dw * np.sum(np.abs(q_fine))
term, series = A_ref.copy(), A_ref.copy()
series_error = [np.max(np.abs(series - A))]
for order in range(1, 15):
    full = fftconvolve(q_fine, term)
    term = full[count // 2:count // 2 + count] * dw / order
    series = series + term
    series_error.append(np.max(np.abs(series - A)))
for order in range(0, 9):
    rest, piece = 0.0, 1.0
    for m in range(1, 40):
        piece *= q_norm / m
        if m > order:
            rest += piece
    assert series_error[order] <= np.max(np.abs(A_ref)) * rest + 1e-7
assert series_error[-1] < 1e-7

# Coarse time step: folding of the independently summed series
skip = 20
A_coarse = np.fft.ifftshift(spectrum(signal[::skip], skip * dt))
folded = series.reshape(skip, count // skip).sum(axis=0)
assert np.max(np.abs(A_coarse - folded)) < 1e-6
i_alias = count // 2 - 1000
alias_value = A_coarse[(-1000) % (count // skip)]

# Spectrum sampled only at the table energies: norm is spoiled
coarse_norm = h * np.sum(A[::int(round(h / dw))])
z = np.exp(-1j * sigma * period)
coarse_law = 1 + 2 * (np.exp(dsigma) * z / (1 - z)).real
assert abs(coarse_norm - coarse_law) < 1e-6

low = np.where((energy > -150) & (energy < -15))[0]
high = np.where((energy > 50) & (energy < 200))[0]
i_low, i_high = low[np.argmax(A[low])], high[np.argmax(A[high])]

print(f"temperature = {temperature:.0f} K, kT = {kT:.4f} meV")
print(f"phonon energy = {phonon:.0f} meV, coupling g = {g:.0f} meV")
print(f"band standard deviation = {band:.0f} meV, eps = {eps:.0f} meV")
print(f"phonon occupation = {bose:.4e}")
print(f"table: spacing {h:.0f} meV, width {WIDTH:.0f} meV, {len(table_w)} pts")
print(f"reference Gaussian width w = {w_ref:.0f} meV")
print(f"time step = {dt * HBAR:.4e} ps")
print(f"table period = {period * HBAR:.4f} ps")
print(f"last time = {t[-1] * HBAR:.3f} ps, output spacing = {dw:.2f} meV")
print(f"beta(0) = {b0:.6f} meV, beta'(0) = {b1:.6f}")
print(f"slope from table = {slope_tab:.6f}")
print(f"Re Sigma(eps) = {sigma.real:.5f} meV")
print(f"gamma = {gamma:.5f} meV, 1/gamma = {HBAR / gamma:.4f} ps")
print(f"Re Sigma' = {dsigma.real:.5f}, Im Sigma' = {dsigma.imag:.5f}")
print(f"quasiparticle strength exp(Re Sigma') = {np.exp(dsigma.real):.5f}")
for trial, err in spacing_error.items():
    print(f"h = {trial:.0f} meV: max error of C = {err:.2e}, "
          f"exp(-pi^2 kT/h) = {np.exp(-np.pi**2 * kT / trial):.2e}")
print(f"longest time in that test = {check[-1] * dt * HBAR:.3f} ps")
print(f"direct sum error at 1.5 periods = {image_error:.5f}")
print(f"image law at 1.5 periods = {image_law:.5f}")
print(f"|exp C| at one period, true = {true_amplitude:.5f}")
print(f"|exp C| at one period, zero point dropped = {revival:.5f}")
print(f"norm = {norm:.8f}, mean = {mean:.1e} meV")
print(f"variance = {variance:.3f} meV^2")
print(f"norm with full weight at t = 0: {norm_full_weight:.6f}")
print(f"peak at {energy[peak]:.1f} meV, height {A[peak]:.5f} 1/meV")
print(f"full width = {fwhm:.4f} meV, 2 gamma = {2 * gamma:.4f} meV")
print(f"lower satellite: {energy[i_low]:.1f} meV, {A[i_low]:.3e} 1/meV")
print(f"upper satellite: {energy[i_high]:.1f} meV, {A[i_high]:.3e} 1/meV")
print(f"hard cut at {t_cut * HBAR:.4f} ps")
print(f"cut peak / true peak = {cut_ratio:.4f}, estimate {cut_law:.4f}")
print(f"most negative cut spectrum = {A_cut.min():.4f} 1/meV")
print(f"max error: cut {cut_error:.3e}, with tail {tail_error:.1e} 1/meV")
print(f"damping eta = {eta:.1f} meV: full width = {fwhm_damped:.4f} meV")
print(f"2 (gamma + eta) = {2 * (gamma + eta):.4f} meV")
print(f"coarse step = {skip * dt * HBAR:.4e} ps, fold = {WIDTH/skip:.0f} meV")
print(f"A(-100 meV): true {A[i_alias]:.4e}, coarse {alias_value:.4e} 1/meV")
print(f"norm of A sampled every {h:.0f} meV = {coarse_norm:.5f}")
print(f"norm predicted from late-time law = {coarse_law:.5f}")
print(f"integral of |q| = {q_norm:.5f}")
for order in (0, 1, 2, 4, 6, 8):
    print(f"series to order {order}: max error {series_error[order]:.2e} 1/meV")
print("ALL CHECKS PASSED")
```

Printed output:

```
temperature = 100 K, kT = 8.6173 meV
phonon energy = 60 meV, coupling g = 90 meV
band standard deviation = 200 meV, eps = -20 meV
phonon occupation = 9.4742e-04
table: spacing 2 meV, width 4000 meV, 2000 pts
reference Gaussian width w = 60 meV
time step = 1.0339e-03 ps
table period = 2.0678 ps
last time = 41.356 ps, output spacing = 0.10 meV
beta(0) = 0.181739 meV, beta'(0) = -0.017355
slope from table = -0.017355
Re Sigma(eps) = 9.87130 meV
gamma = 0.57095 meV, 1/gamma = 1.1528 ps
Re Sigma' = -0.56134, Im Sigma' = 0.05452
quasiparticle strength exp(Re Sigma') = 0.57044
h = 16 meV: max error of C = 5.56e-01, exp(-pi^2 kT/h) = 4.91e-03
h = 8 meV: max error of C = 3.04e-03, exp(-pi^2 kT/h) = 2.42e-05
h = 4 meV: max error of C = 3.41e-08, exp(-pi^2 kT/h) = 5.83e-10
h = 2 meV: max error of C = 6.22e-15, exp(-pi^2 kT/h) = 3.40e-19
longest time in that test = 3.309 ps
direct sum error at 1.5 periods = -1.79369+0.10904j
image law at 1.5 periods = -1.79369+0.10904j
|exp C| at one period, true = 0.09489
|exp C| at one period, zero point dropped = 1.00000
norm = 1.00000000, mean = -5.7e-09 meV
variance = 8115.348 meV^2
norm with full weight at t = 0: 2.000000
peak at 9.9 meV, height 0.31662 1/meV
full width = 1.1556 meV, 2 gamma = 1.1419 meV
lower satellite: -34.9 meV, 3.079e-03 1/meV
upper satellite: 100.7 meV, 1.049e-03 1/meV
hard cut at 1.0339 ps
cut peak / true peak = 0.5954, estimate 0.5921
most negative cut spectrum = -0.0155 1/meV
max error: cut 1.281e-01, with tail 3.2e-06 1/meV
damping eta = 2.0 meV: full width = 5.2046 meV
2 (gamma + eta) = 5.1419 meV
coarse step = 2.0678e-02 ps, fold = 200 meV
A(-100 meV): true 1.0990e-03, coarse 2.3678e-03 1/meV
norm of A sampled every 2 meV = 1.19206
norm predicted from late-time law = 1.19206
integral of |q| = 0.56893
series to order 0: max error 2.87e-03 1/meV
series to order 1: max error 3.51e-04 1/meV
series to order 2: max error 4.17e-05 1/meV
series to order 4: max error 4.85e-07 1/meV
series to order 6: max error 3.03e-09 1/meV
series to order 8: max error 1.18e-11 1/meV
ALL CHECKS PASSED
```
